BISMUTH FILMS AT METAL GRAIN BOUNDARIES: MARGIN COMMENTS ON THICKNESS AND COMPLEXION LINES

[1] Beside "the film energy"

A boundary of fixed orientation separates two grains of one Bi-doped metal at fixed pressure. It may hold a Bi-rich film of thickness h ≥ 0. Its energy per area is modelled as

σ(h) = γ_gb − D[1 − exp(−h/ξ)] + g h,  D = γ_gb − 2γ_cl > 0.

Here γ_gb is the energy of the dry boundary, γ_cl that of one crystal–film interface, and ξ the decay length of the interaction between the two interfaces. The cost g > 0 is the grand potential of the film phase minus that of the crystal, per volume, at equal temperature T and Bi chemical potential μ. Bulk coexistence is g = 0.

[2] Beside "the equilibrium thickness"

The slope is σ′(h) = g − (D/ξ)exp(−h/ξ), and it rises with h. If g < D/ξ, it vanishes once, at a minimum:

h* = ξ ln(λ/ξ),  λ = D/g.

If g ≥ D/ξ, the slope is positive for all h > 0, and the minimum sits at h = 0. A film therefore requires λ > ξ. Inserting h* gives

σ* = 2γ_cl + gξ[1 + ln(λ/ξ)].

[3] Beside "how many parameters matter?"

At fixed D, γ_gb shifts σ without moving its minimum, so h* depends on D, g and ξ. These contain two independent dimensions, energy and length, which leaves one group:

u = gξ/D = ξ/λ.

For u < 1, h*/ξ = −ln u and (γ_gb − σ*)/D = 1 − u + u ln u. The second quantity is the fraction of D that the film gains.

[4] Beside "close to coexistence": small g or large D

As u → 0, h* grows logarithmically: halving g or doubling D adds ξ ln 2. As g → 0 at fixed D and ξ, the energy tends to 2γ_cl, with the leading correction gξ ln(1/u), followed by gξ. Since dσ*/dg = h*, the slope of σ* against g diverges at coexistence although σ* stays finite. As D → ∞ at fixed g and ξ, the same two terms make σ* − 2γ_cl grow without bound, logarithmically in D.

[5] Beside "the film disappears": large g or small D

Put u = 1 − ε with small ε > 0. Then

h* = ξ(ε + ε²/2 + …),
σ* = γ_gb − D(ε²/2 + ε³/6 + …).

Thickness and energy are both continuous at ε = 0. The condition λ > ξ thus marks a continuous onset, not a first-order line.

A crossover can be placed where the film gains half of D. With y = h*/ξ this means (1 + y)exp(−y) = 1/2, hence y = 1.68 and u = 0.187.

[6] Beside "a longer interaction range": small and large ξ

At fixed λ, h* = ξ ln(λ/ξ) vanishes both for ξ → 0 and for ξ → λ. Its derivative ln(λ/ξ) − 1 changes sign at ξ = λ/e, where h* has its maximum λ/e. Near this crossover, h* = λ/e − (e/2λ)(ξ − λ/e)² + …. Near the upper end, with ξ = λ(1 − ε), h* = λ(ε − ε²/2 + …). Lengthening the range thickens the film below ξ = λ/e and thins it above.

[7] Beside "a bilayer": where the jumps come from

Now let the film consist of n whole layers of thickness d, so h = nd; a bilayer has n = 2. Then

σ(nd + d) − σ(nd) = (g − g_n)d,
g_n = (D/d)exp(−nd/ξ)[1 − exp(−d/ξ)].

Because g_n falls with n, the bilayer has the lowest energy for g_2 < g < g_1. At either end the thickness jumps by d, which makes the transition first order.

With x = d/ξ, the first layer appears at g_0 = (D/ξ)(1 − exp(−x))/x. For thin layers the last factor is 1 − x/2 + …; for thick layers it tends to 1/x, with relative correction −exp(−x). The two leading forms, 1 and 1/x, cross at d = ξ.

The jumps also follow from the continuous formula. For small x,

g_n = (D/ξ)exp[−(n + ½)x](1 + x²/24 + …),

so the jump from n to n + 1 occurs where h* = (n + ½)d − d²/(24ξ) + ….

[8] Beside "Gibbs excesses"

Let s′, Γ₁′ and Γ₂′ be the boundary excesses per area of entropy, metal atoms and Bi atoms. At constant pressure the bulk crystal obeys S dT + N₁dμ₁ + N₂dμ = 0. Eliminating dμ₁ gives

dγ = −s dT − Γ dμ,
s = s′ − Γ₁′S/N₁,  Γ = Γ₂′ − Γ₁′N₂/N₁.

Two complexions coexist where their energies γ are equal. Along that line their changes dγ are equal too, so for ΔΓ ≠ 0

dμ/dT = −Δs/ΔΓ.

Area cancels: the slope is an entropy per atom, a pure number times k_B. For Δs → 0 at fixed ΔΓ, the line becomes flat in μ against T. For ΔΓ → 0 at fixed Δs, dT/dμ = −ΔΓ/Δs → 0, and it becomes vertical.

[9] Beside "does each complexion line have its own slope?"

The same elimination gives dg = −a dT − c dμ, where a and c are the relative excesses of entropy and Bi atoms per film volume. Take c > 0 and keep ξ and d constant. Adding one layer then gives

Δs = ad + E_n ∂D/∂T,  ΔΓ = cd + E_n ∂D/∂μ,
E_n = exp(−nd/ξ)[1 − exp(−d/ξ)].

If D is constant, every layer line has slope −a/c, the slope of the bulk coexistence line g = 0. Otherwise the slope approaches this value for thick films, with leading correction

−(E_n/cd)[∂D/∂T − (a/c)∂D/∂μ].

This correction shrinks by exp(−d/ξ) per added layer if a, c and the two derivatives are held fixed.

[10] Beside "the same line against composition"

For an ideal dilute solution, μ = μ° + k_BT ln X, with X the Bi fraction in the grains. Choose the reference of μ so that μ° is independent of T; a refers to this choice. For constant D, the line then obeys

d ln X/dT = −[a/(ck_B) + ln X]/T.

The sign changes at X_c = exp[−a/(ck_B)]. At fixed X, ∂g/∂T = −(a + ck_B ln X). Heating thus lowers g and favours thicker films for X > X_c; for X < X_c it raises g and favours thinner ones.

[11] Beside "numbers for Bi bilayers"

Two model boundaries stand for Bi in a copper wiring line and in a nickel contact. All parameters here are assumed, so the results belong to the models.

Copper model: γ_gb = 0.8 J/m², γ_cl = 0.25 J/m².
Nickel model: γ_gb = 1.0 J/m², γ_cl = 0.3 J/m².
Both: ξ = 0.25 nm, d = 0.3 nm, a = 10⁶ J/(m³ K), c = 2 × 10²⁸ m⁻³, with a, c and D constant.

At fixed μ, let θ be the temperature difference below bulk coexistence, so g = aθ. For θ = 100 K:

Copper model: λ = 3.00 nm, u = 0.0833, h* = 0.621 nm, σ* = 0.587 J/m².
Nickel model: λ = 4.00 nm, u = 0.0625, h* = 0.693 nm, σ* = 0.694 J/m².

The bilayer is stable between these values of θ:

Copper model: 63.4 K and 210 K.
Nickel model: 84.5 K and 281 K.

The chosen θ lies inside both windows. The upper and lower ends differ by the factor exp(d/ξ) = 3.32, the same in both models because D cancels. Half of D is gained at θ = 224 K in the copper model and 299 K in the nickel model.

The layer lines have slope dμ/dT = −0.312 meV/K, and X_c = 0.0267. At T = 1000 K and X = 0.001, which is below X_c, the Bi fraction on a layer line rises by 0.329 percent of its value per kelvin.